# Fitting full-CI energies of H2 directly or as a Hartree–Fock difference

## Question

I want a surrogate for the dissociation curve of H$_2$ between $R=1$ and $6$ bohr. The target is full CI (FCI) in the 6-31G basis, and I allow myself six FCI calculations. I also have the restricted Hartree–Fock (HF) energies at the same distances:

| $R$ (bohr) | $E_{\rm HF}$ ($E_h$) | $E_{\rm FCI}$ ($E_h$) | $\Delta$ (m$E_h$) |
|---|---|---|---|
| 1 | −1.078523 | −1.098975 | −20.451 |
| 2 | −1.083811 | −1.117816 | −34.006 |
| 3 | −0.981671 | −1.044709 | −63.038 |
| 4 | −0.900551 | −1.009485 | −108.934 |
| 5 | −0.843186 | −0.999292 | −156.106 |
| 6 | −0.804569 | −0.997055 | −192.486 |

Here $\Delta=E_{\rm FCI}-E_{\rm HF}$. I can fit a Gaussian process (GP) to $E_{\rm FCI}$, or fit one to $\Delta$ and add $E_{\rm HF}(R)$ afterwards.

The second option is supposed to help because the correction is small. But restricted HF dissociates wrongly, so here the correction is not small. Over my six points $\Delta$ changes by 172 m$E_h$, while $E_{\rm FCI}$ itself spans only 121 m$E_h$. Why should the quantity that varies more be easier to fit? Which surrogate has the smaller error, and can I trust the answer outside this window?

## Answer

What matters is how well six points determine the function between them, and the size of its variation does not settle that. To compare the two options fairly, use the same nodes and the same GP recipe for both.

### What the two energies are

Let $h_{ij}$ be the one-electron integrals in an orthonormal real orbital basis $\phi_i$, and $(ik|jl)$ the repulsion between the charge distributions $\phi_i\phi_k$ and $\phi_j\phi_l$. The spatial part of a two-electron singlet is

$$\Psi(1,2)=\sum_{ij}C_{ij}\phi_i(1)\phi_j(2),\qquad C_{ij}=C_{ji}.$$

Taking matrix elements of the electronic Hamiltonian between these products gives

$$H_{(ij),(kl)}=h_{ik}\delta_{jl}+\delta_{ik}h_{jl}+(ik|jl).$$

The FCI energy is the lowest eigenvalue for symmetric $C$, plus $1/R$. With four basis functions there are $4\cdot5/2=10$ symmetric pairs.

HF restricts the coefficients to $C_{ij}=c_ic_j$ with $\sum_i c_i^2=1$, so both electrons occupy $\phi=\sum_i c_i\phi_i$. Each one-electron term then contributes $\langle\phi|h|\phi\rangle$, and

$$E_{\rm HF}=\min_\phi\left[2\langle\phi|h|\phi\rangle+(\phi\phi|\phi\phi)\right]+\frac1R .$$

This minimum runs over a subset of the FCI trial functions, so $\Delta\le0$. That fixes the sign of $\Delta$ but says nothing about its smoothness.

### The fitting recipe

Let $y$ hold the $n=6$ training values, either $E_{\rm FCI}$ or $\Delta$. I take a GP with an unknown constant mean $b$ and covariance $s^2K$, where

$$K_{ij}=\exp\left[-\frac{(R_i-R_j)^2}{2\ell^2}\right].$$

There is no noise term because the calculations are deterministic. Writing $\mathbf1$ for a vector of ones, the log-likelihood is

$$\ln L=-\frac n2\ln(2\pi s^2)-\frac12\ln\det K-\frac{Q}{2s^2},$$
$$Q=(y-b\mathbf1)^TK^{-1}(y-b\mathbf1).$$

Setting the derivative with respect to $b$ to zero gives $\mathbf1^TK^{-1}(y-b\mathbf1)=0$, so

$$b=\frac{\mathbf1^TK^{-1}y}{a},\qquad a=\mathbf1^TK^{-1}\mathbf1.$$

The derivative with respect to $s^2$ is $-n/(2s^2)+Q/(2s^4)$, which vanishes at $s^2=Q/n$. With this value the last term of $\ln L$ becomes the constant $-n/2$. What remains to be maximized over $\ell$ is

$$-\frac n2\ln s^2(\ell)-\frac12\ln\det K(\ell).$$

For prediction at $R$, let $k_i$ be the correlation between $R$ and $R_i$. First suppose $b$ is known. The residual

$$r=f(R)-b-k^TK^{-1}(y-b\mathbf1)$$

has covariance $s^2(k^T-k^TK^{-1}K)=0$ with the data. For jointly Gaussian variables, zero covariance means independence, so the data say nothing more about $r$. The predicted mean is therefore

$$m(R)=b+k^TK^{-1}(y-b\mathbf1),$$

and the variance is that of $r$: $s^2(1-2k^TK^{-1}k+k^TK^{-1}k)=s^2(1-k^TK^{-1}k)$.

Now let $b$ be unknown with a flat prior. Completing the square in $Q$ gives a constant plus $a(b-\hat b)^2$, where $\hat b$ is the estimate above. Hence $b$ has posterior variance $s^2/a$. It enters the prediction with coefficient $1-k^TK^{-1}\mathbf1$, so the total variance is

$$\sigma^2(R)=s^2\left[1-k^TK^{-1}k+\frac{(1-\mathbf1^TK^{-1}k)^2}{a}\right].$$

This formula treats the fitted $s$ and $\ell$ as known, so it leaves out the uncertainty of estimating them from six points.

### Result in your window

I compared both surrogates with FCI on 101 equally spaced distances from 1 to 6 bohr. The six nodes are included and have zero error.

- **Direct fit:** $\ell=1.082$ bohr, RMS error 10.74 m$E_h$ (292 meV), largest error 34.0 m$E_h$ at 1.30 bohr.
- **Difference fit:** $\ell=2.389$ bohr, RMS error 0.027 m$E_h$ (0.74 meV), largest error 0.064 m$E_h$ at 1.25 bohr.

The difference fit wins by a factor of about 390 in RMS error. The curve minimum shows what this means in practice. FCI has it at 1.4101 bohr and $-1.151698\,E_h$. The difference surrogate gives 1.4105 bohr and an energy 0.050 m$E_h$ too high. The direct surrogate gives 1.689 bohr, and its energy is

$$-1.124241-(-1.151698)=+0.027457\,E_h,$$

or 27.5 m$E_h$ too high. The bottom of the well lies between your first two nodes, and the direct fit largely misses it. The HF curve is calculated at every query distance, so it supplies a well there even though neither node sits at the bottom.

### Why the larger variation is easier to fit

Successive differences of the tabulated values separate overall variation from rapid changes of shape. For six equally spaced values the fifth difference is

$$D_5=-y_1+5y_2-10y_3+10y_4-5y_5+y_6 .$$

It vanishes for any polynomial of degree four or lower, so a steady trend, however large, does not contribute. In m$E_h$ your table gives

$$D_5[E_{\rm FCI}]=1098.975-5589.080+10447.090-10094.850+4996.460-997.055=-138.5,$$
$$D_5[\Delta]=20.451-170.030+630.380-1089.340+780.530-192.486=-20.5 .$$

Since $D_5$ is linear, the HF part is $-138.5+20.5=-118.0$ m$E_h$. By this measure, most of the rapid change in the FCI data is already present in HF, and subtraction removes it. What remains is a large but gentle drift.

A single number from six nodes cannot predict how much accuracy is gained, however. Subtracting only $1/R$ changes $D_5$ to $+28.2$ m$E_h$, not much larger in size than for $\Delta$, yet that fit turns out far less accurate, as shown below. $D_5$ illustrates how a large variation can be smooth; the errors between the nodes have to be measured.

This also bears on the length scale. When $\ell$ is long compared with the node spacing, $K$ has very small eigenvalues, and the eigenvector of the smallest one alternates in sign from node to node. $K^{-1}$ magnifies this component of the data most strongly and so raises $s^2$. The term $-\frac12\ln\det K$ favours long $\ell$, while $-\frac n2\ln s^2$ opposes it if the data contain much alternating structure. The smoother $\Delta$ data can afford a longer $\ell$. For nodes 1 bohr apart the fitted correlations are

$$e^{-1/(2\cdot1.082^2)}=0.65\ \text{(direct)},\qquad e^{-1/(2\cdot2.389^2)}=0.92\ \text{(difference)}.$$

### How much comes from subtraction itself?

Substituting $b$ into the prediction gives

$$m(R)=\left[k^TK^{-1}+\frac{1-k^TK^{-1}\mathbf1}{a}\,\mathbf1^TK^{-1}\right]y .$$

At fixed $\ell$ the bracket does not depend on $y$. Prediction is then a linear operation $P$ on the training values. Because $E_{\rm FCI}=E_{\rm HF}+\Delta$,

$$(P-1)E_{\rm FCI}=(P-1)E_{\rm HF}+(P-1)\Delta .$$

Each term is the interpolated function minus that same function. The left side is the error of the direct surrogate. The last term is also the error of the difference surrogate relative to FCI, since its baseline is calculated rather than interpolated. At equal $\ell$, the direct fit therefore carries one additional error: that of interpolating HF.

I held $\ell=1.082$ bohr for all three functions and measured each interpolation against its own true curve. The RMS errors are 10.740 m$E_h$ for FCI, 10.225 for HF and 1.348 for $\Delta$. The identity holds point by point, so RMS values need not add. Squaring it and averaging gives

$$10.740^2=10.225^2+1.348^2+2\langle e_{\rm HF}e_\Delta\rangle,$$

so the mean product of the two errors is about $+4.5$ (m$E_h$)$^2$. They reinforce each other slightly on average. In general they could cancel, so the identity alone does not guarantee that the difference fit wins.

The factor of 390 can be followed in two steps. Subtraction at the direct fit's own $\ell$ reduces the error from 10.740 to 1.348 m$E_h$, a factor of 8. Letting the $\Delta$ fit choose its longer $\ell$ reduces it from 1.348 to 0.027 m$E_h$, a further factor of about 49. The sizes of these steps depend on their order. If the direct fit is first given the longer $\ell=2.389$ bohr, its RMS error is still 7.34 m$E_h$, a gain of only 1.5; subtraction then gains a factor of about 270. A long $\ell$ pays off mainly for the smoother $\Delta$, so the large ratio needs both subtraction and a suitable length scale. The exact figure is sensitive to that scale. The likelihood's $\ell=2.389$ bohr happens to lie near the value that minimizes the true error for $\Delta$. At $\ell=2.0$ and $3.0$ bohr, which lower $\ln L$ by only 0.6 and 1.4, the RMS error is 0.070 and 0.057 m$E_h$, and the overall ratio falls to about 150 and 190. The same recipe in cc-pVDZ gives about 270 on 26 test distances. Read the gain as a factor of order a few hundred, not as 390 exactly. I did not search for the $\ell$ that minimizes the direct fit's true error. Such a search would need FCI values beyond the six you allow.

A cheaper baseline provides a useful control: fit $E_{\rm FCI}-1/R$ and add $1/R$ back, with $\ell$ again chosen by likelihood. The RMS error is 3.15 m$E_h$. Removing the nuclear repulsion alone thus takes away 7.6 of the original 10.7 m$E_h$, which is most of the absolute reduction. It does not reach the accuracy of the full HF baseline, whose error is smaller by a further factor of about 115. I did not try the HF electronic energy without $1/R$ as a baseline, so these figures do not rank the two parts of $E_{\rm HF}$ by importance.

### Do the GP error bars warn you?

For the difference fit, the largest predicted standard deviation is 0.209 m$E_h$, and all 95 non-training points lie within two standard deviations. These error bars are cautious here.

For the direct fit, the largest standard deviation within the window is 4.19 m$E_h$, yet the worst error is 34.0 m$E_h$, at least eight standard deviations. Just 60% of the non-training points lie within two. The error bar is therefore too small, but these numbers do not say why. One possible reason is the neglected uncertainty in $s$ and $\ell$. Another is that a single stationary length scale may not suit a curve with a sharp well and a flat tail. Separating the two would take a further calculation, such as averaging the predictions over plausible $s$ and $\ell$. In either case, a small GP error bar is not evidence that this direct fit is accurate.

### What wrong dissociation does to the difference

Your worry about restricted HF is justified at large $R$. Let $\alpha$ and $\beta$ be identical spherical orbitals on atoms A and B, with negligible overlap. The doubly occupied orbital is $g=(\alpha+\beta)/\sqrt2$. Define $\varepsilon$ as the kinetic energy plus attraction to its own nucleus for one electron in $\alpha$, and $U=(\alpha\alpha|\alpha\alpha)$.

An electron on either atom is also attracted by the other nucleus, so

$$\langle g|h|g\rangle=\varepsilon-\frac1R .$$

The density is $g^2=\frac12(\alpha^2+\beta^2)$, because the product $\alpha\beta$ is negligible. Hence

$$(gg|gg)=\frac14\left[U+U+\frac2R\right]=\frac U2+\frac1{2R}.$$

Adding two one-electron energies, this repulsion and the nuclear repulsion gives

$$E_{\rm HF}\to2\varepsilon-\frac2R+\frac U2+\frac1{2R}+\frac1R=2\varepsilon+\frac U2-\frac1{2R}.$$

The $-1/(2R)$ has a direct meaning: half the weight of the HF wavefunction is ionic, H$^+$H$^-$, with attraction $-1/R$.

FCI instead separates into two neutral atoms. The 6-31G basis for hydrogen has only $s$ functions, so each atom stays spherical and has no long-range interaction once the overlap is negligible. Therefore

$$\Delta(R)\to-A+\frac1{2R}.$$

Between 14 and 20 bohr this law predicts a change of $\frac12(1/14-1/20)\,E_h=10.7143$ m$E_h$; the calculated value is 10.7146 m$E_h$. The limiting difference is $-A=-298.8$ m$E_h$. So subtraction removes much of the difficult short-range shape but introduces a slow tail that FCI lacks in this basis.

### Where the advantage shrinks, and where it reverses

With six equally spaced nodes from 3 to 8 bohr, the RMS errors are 1.268 m$E_h$ for the direct fit and 0.058 m$E_h$ for the difference fit. The ratio falls from about 390 to 22. This window leaves out the well, where the direct fit had its largest error. The difference still wins, but by less. Farther out it loses even between the nodes: with six nodes from 7 to 12 bohr (51 test distances) the RMS errors are 0.008 m$E_h$ directly and 0.017 m$E_h$ by difference. There the FCI curve is almost flat, while $\Delta$ still carries the $1/(2R)$ tail.

Node placement within the original window does not change the verdict in the one alternative I tried. Six Chebyshev nodes give 6.81 m$E_h$ directly and 0.021 m$E_h$ by difference.

Extrapolation is less forgiving. At 0.8 bohr the errors relative to FCI are $-96.2$ m$E_h$ for the direct fit and $-0.17$ m$E_h$ for the difference fit. At 8 bohr they are $-39.1$ and $+4.5$ m$E_h$. The difference is still better at both distances, but its error at 8 bohr is already 70 times its largest error inside the window.

Only a little farther out the order reverses, between 9.5 and 10 bohr. At 10 bohr the errors are $-44.1$ m$E_h$ for the direct fit and $+59.0$ m$E_h$ for the difference fit. The limit of large $R$ shows why. All correlations $k_i$ tend to zero, so each GP returns to its fitted mean $b$. For the direct fit $b=-1.04057\,E_h$, while two separated atoms have $-0.996466\,E_h$. Its limiting error is

$$-1040.57+996.47=-44.1\ {\rm m}E_h .$$

For the difference fit $b=-105.09$ m$E_h$. HF cancels from the error, leaving

$$b-\Delta(\infty)=-105.09+298.76=+193.7\ {\rm m}E_h .$$

So the difference surrogate ends up as the worse one. Closely spaced training points at larger $R$ can extend the usable range, but they do not repair the limit: beyond the last point the GP again returns to its constant mean. To reach the right limit, the model for $\Delta$ must tend to $-A$; to follow the curve on the way there, it also needs the slow $1/(2R)$ tail. The form $-A+1/(2R)$ should not simply be used as the GP mean at all distances, however. Between 1 and 2 bohr $1/(2R)$ changes by 250 m$E_h$, while $\Delta$ changes by only 14, so subtracting it there would put back a steep short-range shape that the GP must then fit.

### What accuracy you have gained

A close fit to FCI/6-31G is not equally close to a real H$_2$ molecule. The calculated bond length is near the real value of roughly 1.4 bohr, but the energy is limited by the basis. Going from 6-31G to cc-pVTZ deepens the FCI well from 155.2 to 172.7 m$E_h$, a change of 17.5 m$E_h$. The difference surrogate's error at the minimum is 0.050 m$E_h$, about 350 times smaller. More fitting points would do little for the physical accuracy there; a better basis would do much more. Nuclear motion also matters: the zero-point energy on the 6-31G FCI curve is 9.8 m$E_h$. The cc-pVTZ depth is itself not converged: at 1.40 bohr, cc-pVQZ deepens the well by a further 1.2 m$E_h$. Non-Born–Oppenheimer effects and relativity are not included in these figures.

There is a running cost too. The direct surrogate needs no electronic-structure calculation at a new distance, whereas the difference surrogate needs one HF calculation. For a larger system the trade is attractive if the baseline is much cheaper than the target, follows one smooth solution and shares the target's rapid changes of shape. If the baseline jumps between solutions while the target stays smooth, $\Delta$ jumps by the same amount with the opposite sign, and a smooth GP is the wrong model for it.

For your six points and your window, fit $\Delta$. The numerical output below gives the remaining digits.

## Numbers as computed

```
H2, basis 6-31G ; 101 test distances from 1 to 6 bohr
Training data: R (bohr), E_HF (Eh), E_FCI (Eh), Delta (mEh)
  1.0  -1.078523  -1.098975  -20.451
  2.0  -1.083811  -1.117816  -34.006
  3.0  -0.981671  -1.044709  -63.038
  4.0  -0.900551  -1.009485  -108.934
  5.0  -0.843186  -0.999292  -156.106
  6.0  -0.804569  -0.997055  -192.486
Main fits: ell (bohr), RMS error (mEh), max |error| (mEh), at R (bohr)
  direct: 1.082, 10.740, 34.049, 1.30
  minus 1/R: 2.172, 3.151, 9.115, 1.35
  difference: 2.389, 0.027, 0.064, 1.25
RMS error, direct: 292.26 meV
RMS error, difference: 0.74 meV
RMS ratio direct/difference: 393.28 (dimensionless)
direct: GP mean -1.04057 Eh, amplitude 0.04516 Eh
  max GP sd 4.194 mEh; within 2 sd 60.0 % of non-training points
difference: GP mean -0.10509 Eh, amplitude 0.08161 Eh
  max GP sd 0.209 mEh; within 2 sd 100.0 % of non-training points
Common ell 1.082 bohr; RMS interpolation errors (mEh):
  FCI 10.740, HF 10.225, Delta 1.348
Chebyshev nodes, 1-6 bohr, RMS errors (mEh):
  direct 6.8101, minus 1/R 2.6072, difference 0.0210
Equal nodes, 3-8 bohr, RMS errors (mEh):
  direct 1.2677, minus 1/R 0.8979, difference 0.0576
Extrapolation to 0.8 bohr: direct -96.20, difference -0.17 mEh
Extrapolation to 8.0 bohr: direct -39.11, difference 4.48 mEh
Curve minimum: R (bohr), energy (Eh)
  FCI: 1.4101, -1.151698
  direct: 1.6889, -1.124241
  difference: 1.4105, -1.151648
Two separated H atoms: -0.996466 Eh
Delta(14)-Delta(20): computed 10.7146, tail law 10.7143 mEh
Delta limit at infinite R: -298.762 mEh
FCI well depth: 6-31G 155.23, cc-pVTZ 172.72 mEh
Well-depth basis change: 17.49 mEh
Zero-point energy, 6-31G FCI: 9.81 mEh
```
